# Airy Subbands of an Inversion Layer and Their Two-Thirds Field Law: test program

```python
# Result under test: an electron of mass m in V(z) = e F z (z > 0) with an
# infinite wall at z = 0 has levels E_n = a_n (hbar^2 e^2 F^2 / 2m)^(1/3),
# where -a_n are the zeros of the Airy function Ai; so E_n scales as F^(2/3).
# Also tested: moments, wall slope, and the corrections from depletion
# curvature, a finite oxide barrier and the inversion charge itself.
# Internal units: eV, nm, V/nm; masses in units of the electron mass.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import airy, ai_zeros

KINETIC = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # eV nm^2
heavy, light = 0.92, 0.19
rel_permittivity = 11.7
field = 0.025              # V/nm
acceptors = 2e-4           # nm^-3
barrier, oxide_mass = 3.0, 0.5
n_inv = 0.01               # nm^-2
charge_over_eps = const.e / (rel_permittivity * const.epsilon_0) * 1e9  # V nm
zeros = -ai_zeros(3)[0]

step, points = 0.01, 4000
z = step * np.arange(1, points + 1)


def diagonalize(potential, mass, count=3):
    """Finite-difference levels; mass is a number or one value per grid link."""
    hop = KINETIC / step**2 / np.broadcast_to(mass, len(potential) + 1)
    return eigh_tridiagonal(hop[:-1] + hop[1:] + potential, -hop[1:-1],
                            select='i', select_range=(0, count - 1))


def length(mass, f):
    return (KINETIC / (mass * f))**(1 / 3)


def airy_levels(mass, f):
    return zeros * (KINETIC * f**2 / mass)**(1 / 3)


# Levels and wall slope from direct diagonalization
numeric = {}
for mass in (heavy, light):
    numeric[mass], vectors = diagonalize(field * z, mass)
    assert np.allclose(numeric[mass], airy_levels(mass, field), rtol=1e-4)
    slope_squared = vectors[0]**2 / step**3
    assert np.allclose(KINETIC / mass * slope_squared, field, rtol=1e-3)

# Powers of field and mass, and level order, from diagonalization alone
low, high = 0.005, 0.050
e_low = diagonalize(low * z, heavy)[0]
e_high = diagonalize(high * z, heavy)[0]
field_power = np.log(e_high / e_low) / np.log(high / low)
mass_power = np.log(numeric[heavy] / numeric[light]) / np.log(heavy / light)
assert np.allclose(field_power, 2 / 3, atol=1e-4)
assert np.allclose(mass_power, -1 / 3, atol=1e-4)
for f, ladder in ((low, e_low), (high, e_high)):
    lowest_light = diagonalize(f * z, light, 1)[0][0]
    assert ladder[0] < lowest_light < ladder[1]

# Normalization and moments by quadrature
for a in zeros:
    moments = [quad(lambda x: x**k * airy(x - a)[0]**2, 0, a + 14,
                    epsabs=1e-12, limit=200)[0] for k in range(3)]
    assert abs(moments[0] / airy(-a)[1]**2 - 1) < 1e-8
    assert abs(moments[1] / moments[0] / (2 * a / 3) - 1) < 1e-8
    assert abs(moments[2] / moments[0] / (8 * a**2 / 15) - 1) < 1e-8

# Phase-counting estimate of the zeros
phase_zeros = (1.5 * np.pi * (np.arange(3) + 0.75))**(2 / 3)
phase_error = phase_zeros / zeros - 1
assert np.all(np.abs(phase_error) < 0.01)
assert np.all(np.diff(np.abs(phase_error)) < 0)

# Depletion curvature: first-order shift against diagonalization
# (4 % tolerance: second-order terms are one to two percent of the shift)
width = field / (charge_over_eps * acceptors)
bending = field * width / 2
curve = {}
for mass in (heavy, light):
    energy = airy_levels(mass, field)[0]
    formula = -field * (8 * energy**2 / (15 * field**2)) / (2 * width)
    bent = diagonalize(field * (z - z**2 / (2 * width)), mass, 1)[0][0]
    curve[mass] = (formula, bent - numeric[mass][0])
    assert abs(curve[mass][1] / formula - 1) < 0.04

# Finite barrier with mass step: leading shift against diagonalization
# (5 % tolerance: neglected terms are a few percent of the shift)
index = np.arange(-300, points + 1)
step_potential = np.where(index < 0, barrier, field * step * index)
step_potential[index == 0] = barrier / 2
links = np.append(index - 0.5, index[-1] + 0.5)
kappa = np.sqrt(oxide_mass * barrier / KINETIC)
wall = {}
for mass in (heavy, light):
    penetration = oxide_mass / (mass * kappa)
    link_mass = np.where(links < 0, oxide_mass, mass)
    shifts = diagonalize(step_potential, link_mass)[0] - numeric[mass]
    wall[mass] = (penetration, -field * penetration, shifts)
    checked = shifts if mass == heavy else shifts[:1]
    assert np.all(np.abs(checked / wall[mass][1] - 1) < 0.05)

# Inversion charge: self-consistent Hartree potential, lowest subband filled
inv_field = charge_over_eps * n_inv
hartree = np.zeros(points)
for _ in range(45):
    probability = diagonalize(field * z + hartree, heavy, 1)[1][:, 0]**2
    beyond = 1 - np.concatenate(([0], np.cumsum(probability)[:-1]))
    updated = inv_field * step * np.cumsum(beyond)
    change = np.max(np.abs(updated - hartree))
    hartree = 0.5 * (hartree + updated)
assert change < 1e-8
total = field * z + hartree
sc_heavy = diagonalize(total, heavy)[0]
sc_light = diagonalize(total, light, 1)[0][0]
mean_field = np.sum(probability * np.gradient(total, step))
assert abs(mean_field / (field + inv_field / 2) - 1) < 1e-3
lower = airy_levels(heavy, field)
upper = airy_levels(heavy, field + inv_field)
averaged = airy_levels(heavy, mean_field)
assert np.all(lower < sc_heavy) and np.all(sc_heavy < upper)
assert sc_heavy[1] / sc_heavy[0] < zeros[1] / zeros[0]
fermi = np.pi * n_inv * KINETIC / light  # two valleys, two spins
assert sc_heavy[0] + fermi < min(sc_heavy[1], sc_light)

print(f"Masses heavy, light: {heavy}, {light} electron masses")
print(f"Relative permittivity: {rel_permittivity}")
print(f"Depletion field: {field*1e3:.1f} MV/m")
print(f"Acceptor density: {acceptors*1e21:.1e} cm^-3")
print(f"Depletion sheet density: {field/charge_over_eps*1e14:.3e} cm^-2")
print(f"Depletion width: {width:.1f} nm")
print(f"Band bending: {bending:.3f} V")
print("Airy a_0, a_1, a_2:", np.round(zeros, 5))
print("Phase-counting a_n:", np.round(phase_zeros, 5))
print("Phase-counting error (%):", np.round(100 * phase_error, 3))
for name, mass in (("Heavy", heavy), ("Light", light)):
    levels = airy_levels(mass, field)
    print(f"{name} length l: {length(mass, field):.4f} nm")
    print(f"{name} energy unit: {1e3*field*length(mass, field):.3f} meV")
    print(f"{name} Airy levels (meV):", np.round(1e3 * levels, 2))
    print(f"{name} grid levels (meV):", np.round(1e3 * numeric[mass], 2))
    print(f"{name} mean distances (nm):", np.round(2*levels/(3*field), 3))
    print(f"{name} n=0 curvature shift, formula: {1e3*curve[mass][0]:.3f} meV")
    print(f"{name} n=0 curvature shift, grid: {1e3*curve[mass][1]:.3f} meV")
    print(f"{name} penetration length b: {wall[mass][0]:.4f} nm")
    print(f"{name} barrier shift, formula: {1e3*wall[mass][1]:.3f} meV")
    print(f"{name} barrier shifts, grid (meV):", np.round(1e3*wall[mass][2], 3))
print("Fitted field powers, n=0,1,2:", np.round(field_power, 5))
print("Fitted mass powers, n=0,1,2:", np.round(mass_power, 5))
print(f"Fields used for the power: {low*1e3:.0f} and {high*1e3:.0f} MV/m")
print(f"Light/heavy ladder ratio: {(heavy/light)**(1/3):.4f}")
print(f"a_1/a_0: {zeros[1]/zeros[0]:.4f}")
print(f"Model barrier: {barrier:.1f} eV; oxide mass: {oxide_mass}")
print(f"Oxide decay constant: {kappa:.3f} nm^-1")
print(f"Inversion density: {n_inv*1e14:.1e} cm^-2")
print(f"Added field at wall: {inv_field*1e3:.2f} MV/m")
print(f"Density-averaged field: {mean_field*1e3:.2f} MV/m")
print("Hartree heavy levels (meV):", np.round(1e3 * sc_heavy, 2))
print(f"Hartree lowest light level: {1e3*sc_light:.2f} meV")
print(f"Hartree heavy E_1/E_0: {sc_heavy[1]/sc_heavy[0]:.4f}")
print(f"E_0 at depletion field: {1e3*lower[0]:.2f} meV")
print(f"E_0 at averaged field: {1e3*averaged[0]:.2f} meV")
print(f"E_0 at full wall field: {1e3*upper[0]:.2f} meV")
print(f"Fermi energy above E_0: {1e3*fermi:.2f} meV")
print("finished without a failed check")
```

Printed output:

```
Masses heavy, light: 0.92, 0.19 electron masses
Relative permittivity: 11.7
Depletion field: 25.0 MV/m
Acceptor density: 2.0e+17 cm^-3
Depletion sheet density: 1.616e+12 cm^-2
Depletion width: 80.8 nm
Band bending: 1.010 V
Airy a_0, a_1, a_2: [2.33811 4.08795 5.52056]
Phase-counting a_n: [2.32025 4.08181 5.51716]
Phase-counting error (%): [-0.764 -0.15  -0.062]
Heavy length l: 1.1832 nm
Heavy energy unit: 29.580 meV
Heavy Airy levels (meV): [ 69.16 120.92 163.3 ]
Heavy grid levels (meV): [ 69.16 120.92 163.3 ]
Heavy mean distances (nm): [1.844 3.225 4.355]
Heavy n=0 curvature shift, formula: -0.631 meV
Heavy n=0 curvature shift, grid: -0.637 meV
Heavy penetration length b: 0.0866 nm
Heavy barrier shift, formula: -2.165 meV
Heavy barrier shifts, grid (meV): [-2.18  -2.192 -2.202]
Light length l: 2.0017 nm
Light energy unit: 50.044 meV
Light Airy levels (meV): [117.01 204.58 276.27]
Light grid levels (meV): [117.01 204.58 276.27]
Light mean distances (nm): [3.12  5.455 7.367]
Light n=0 curvature shift, formula: -1.807 meV
Light n=0 curvature shift, grid: -1.837 meV
Light penetration length b: 0.4194 nm
Light barrier shift, formula: -10.485 meV
Light barrier shifts, grid (meV): [-10.338 -10.236 -10.157]
Fitted field powers, n=0,1,2: [0.66667 0.66666 0.66666]
Fitted mass powers, n=0,1,2: [-0.33333 -0.33334 -0.33334]
Fields used for the power: 5 and 50 MV/m
Light/heavy ladder ratio: 1.6918
a_1/a_0: 1.7484
Model barrier: 3.0 eV; oxide mass: 0.5
Oxide decay constant: 6.275 nm^-1
Inversion density: 1.0e+12 cm^-2
Added field at wall: 15.47 MV/m
Density-averaged field: 32.73 MV/m
Hartree heavy levels (meV): [ 89.36 144.49 187.73]
Hartree lowest light level: 141.32 meV
Hartree heavy E_1/E_0: 1.6169
E_0 at depletion field: 69.16 meV
E_0 at averaged field: 82.78 meV
E_0 at full wall field: 95.35 meV
Fermi energy above E_0: 6.30 meV
finished without a failed check
```
